# Second-Order Spin-Orbit Zero-Field Splitting and Its Vanishing for Isotropic Response

## Zero-field splitting of an orbital singlet

A chromium ion that replaces aluminium in sapphire has total spin $S=3/2$ and an orbitally nondegenerate ground term. Without a magnetic field, its four spin states form two doublets separated by a microwave energy. A nondegenerate real orbital state has no average orbital angular momentum, so spin-orbit coupling cannot split the term in first order. It can do so through virtual excitations. The question is which property of these excitations makes the energy depend on the direction of the spin.

### The Hamiltonian and the first order

Let $H_0$ be real and free of spin. Its ground term consists of the $2S+1$ states $|0SM\rangle$ with energy $E_0$ and $S\ge1$. Spins are in units of $\hbar$, and the derivation uses Hartree atomic units. The perturbation is

$$H_{\rm SO}=\sum_i\sum_a h_a(i)s_a(i),\qquad a=x,y,z, \tag{1}$$

where $i$ labels electrons and the orbital operator $h_a$ is Hermitian and odd under time reversal. For one $d$ shell, $h_a=\zeta l_a$. It is useful to separate the orbital index from the spin index:

$$V_{ab}=\sum_i h_a(i)s_b(i),\qquad H_{\rm SO}=\sum_a V_{aa}. \tag{2}$$

For fixed $a$, the three operators $V_{ab}$ form a vector under rotations of spin alone. Let $P_0$ project onto the ground term. By the Wigner-Eckart theorem, a spin vector within a single spin multiplet is proportional to $\mathbf S$:

$$P_0V_{ab}P_0=c_aS_b, \tag{3}$$

with $c_a$ real because both sides are Hermitian. Under time reversal $h_a$ and $s_b$ both change sign, so $V_{ab}$ is unchanged. $P_0$ is also unchanged, while $S_b$ changes sign. Hence $c_a=-c_a=0$, and the first-order energy vanishes.

### Separating orbital response from spin algebra

Let $n$ label an excited orbital state of spin $S'$, with energy $E_n$, and let $Q_n$ project onto its $2S'+1$ spin states. If the gaps $\Delta_n=E_n-E_0$ are large compared with the spin-orbit matrix elements, second-order perturbation theory gives

$$H_{\rm eff}=E_0-\sum_n\sum_{ac}\frac{P_0V_{aa}Q_nV_{cc}P_0}{\Delta_n}. \tag{4}$$

The spin dependence follows from rotational symmetry. Let $\mathbf e_b$ be the Cartesian basis vectors of a spin-one space. For each $a$, the map

$$W_a:\ \mathbf e_b\otimes|M\rangle\ \mapsto\ Q_nV_{ab}|0SM\rangle \tag{5}$$

commutes with spin rotations. The product of spin one and spin $S$ contains each allowed $S'$ once. The map is therefore a number $w_a$ times one fixed map onto the spin-$S'$ part. Forming $W_a^\dagger W_c$ gives

$$P_0V_{ab}Q_nV_{cd}P_0=\kappa^n_{ac}\,(\Pi_{S'})_{bd},\qquad \kappa^n_{ac}=w_a^*w_c. \tag{6}$$

Here $\Pi_{S'}$ projects the product space onto total spin $S'$. Its Cartesian block $(\Pi_{S'})_{bd}$ is an operator on the ground spin. The trace of the projector over the product space is $2S'+1$. Setting $d=b$ in (6), summing over $b$ and tracing over $M$ therefore gives

$$\kappa^n_{ac}=\frac1{2S'+1}\sum_b{\rm Tr}(P_0V_{ab}Q_nV_{cb}P_0). \tag{7}$$

Define one orbital response tensor for each excited spin:

$$\Lambda^{(S')}_{ac}=\sum_{n\in S'}\frac{\kappa^n_{ac}}{\Delta_n}. \tag{8}$$

Inserting (6) with $b=a$ and $d=c$ into (4) yields

$$H_{\rm eff}=E_0-\sum_{S'}\sum_{ac}\Lambda^{(S')}_{ac}(\Pi_{S'})_{ac}. \tag{9}$$

The tensor $\Lambda^{(S')}$ is Hermitian, since $\kappa_{ca}=\kappa_{ac}^*$. It is also real. Time reversal leaves $P_0$, $V_{ab}$ and the projector onto each complete excited level unchanged, but it complex-conjugates a trace. The sum of (7) over a level thus equals its own conjugate. A real Hermitian tensor is symmetric.

### The projectors and their signs

Let $\mathbf I$ be the spin-one operator, with $(I_c)_{bd}=-i\epsilon_{cbd}$, and set $A=\mathbf I\cdot\mathbf S$. Since $\epsilon_{cbd}=\epsilon_{bdc}$,

$$A_{bd}=-i\sum_c\epsilon_{bdc}S_c. \tag{10}$$

Its square is

$$(A^2)_{bd}=-\sum_{ecf}\epsilon_{bec}\epsilon_{edf}S_cS_f. \tag{11}$$

Use $\epsilon_{bec}=\epsilon_{ecb}$ and $\sum_e\epsilon_{ecb}\epsilon_{edf}=\delta_{cd}\delta_{bf}-\delta_{cf}\delta_{bd}$. Then

$$(A^2)_{bd}=S(S+1)\delta_{bd}-S_dS_b. \tag{12}$$

The eigenvalues of $A$ are $[S'(S'+1)-2-S(S+1)]/2$, namely $S$, $-1$ and $-(S+1)$ for $S'=S+1$, $S$ and $S-1$. A projector is the quadratic in $A$ that equals one at its own eigenvalue and zero at the other two:

$$\Pi_{S+1}=\frac{(A+1)(A+S+1)}{(S+1)(2S+1)}, \tag{13}$$

$$\Pi_S=-\frac{(A-S)(A+S+1)}{S(S+1)}, \tag{14}$$

$$\Pi_{S-1}=\frac{(A-S)(A+1)}{S(2S+1)}. \tag{15}$$

Contract these with the symmetric tensor in (9). The linear term drops out because $A_{ac}$ is antisymmetric in its Cartesian indices. The unit operator gives ${\rm Tr}\,\Lambda$, a constant. Equation (12) gives

$$\sum_{ac}\Lambda_{ac}(A^2)_{ac}=S(S+1){\rm Tr}\,\Lambda-\sum_{ac}\Lambda_{ac}S_aS_c, \tag{16}$$

where the symmetry of $\Lambda$ allowed $S_cS_a$ to be relabelled. The minus sign in (16) cancels the one in (9), so each $\Lambda$ enters with the coefficient of $A^2$ in its projector:

$$H_{\rm eff}={\rm const}+\sum_{ac}D_{ac}S_aS_c, \tag{17}$$

$$D=-\frac{\Lambda^{(S)}}{S(S+1)}+\frac{\Lambda^{(S+1)}}{(S+1)(2S+1)}+\frac{\Lambda^{(S-1)}}{S(2S+1)}. \tag{18}$$

The opposite sign of the $S-1$ term has a direct meaning. A spin fully aligned along $z$ has $M=S$, which no state of spin $S-1$ possesses. The component $s_z$ conserves $M$ and cannot reach such a state, but the transverse components can. A strong response of $h_z$ in this channel therefore lowers the energy of spins perpendicular to $z$. In the equal-spin channel, it favours spins along $z$.

### The familiar equal-spin formula

Suppose that $N$ electrons have their maximal spin, $S=N/2$, in both the ground and excited terms. The spin function is symmetric under every exchange, so each $s_b(i)$ has the same matrix elements, $S_b/N$. With $h_a=\zeta l_a$ and $L_a=\sum_i l_a(i)$,

$$V_{ab}\to\lambda L_aS_b,\qquad \lambda=\frac{\zeta}{N}=\frac{\zeta}{2S}. \tag{19}$$

In (7), the spin trace is $\sum_b{\rm Tr}\,S_b^2=S(S+1)(2S+1)$, so $\kappa^n_{ac}=\lambda^2S(S+1)\langle0|L_a|n\rangle\langle n|L_c|0\rangle$. The first term of (18) becomes

$$D^{(S)}_{ac}=-\lambda^2\sum_{n\in S}\frac{\langle0|L_a|n\rangle\langle n|L_c|0\rangle}{\Delta_n}. \tag{20}$$

This is the whole second-order tensor if excited terms of other spin can be neglected. Otherwise, isotropy of the sum in (20) is not sufficient for zero splitting.

### Isotropic response

Define the total response $R=-D$. If $R_{ac}=r\delta_{ac}$, then

$$H_{\rm eff}={\rm const}-r\sum_aS_a^2={\rm const}-rS(S+1). \tag{21}$$

Every spin state has the same energy. The second-order coupling may be large, but it shifts the term as a whole.

The converse also holds for $S\ge1$. Remove the isotropic part of $D$ and call the rest $\bar D$. The trace of $(\mathbf S\cdot\bar D\cdot\mathbf S)^2$ is a rotational invariant quadratic in $\bar D$. A traceless symmetric tensor is a single rank-two object and has one such invariant, ${\rm Tr}\,\bar D^2$. To find the factor, take $\bar D={\rm diag}(-1/3,-1/3,2/3)$, for which ${\rm Tr}\,\bar D^2=2/3$ and the spin operator is $S_z^2-X/3$ with $X=S(S+1)$. The sums $\sum m^2=(2S+1)X/3$ and $\sum m^4=(2S+1)X(3X-1)/15$ give

$$\sum_m\left(m^2-\frac X3\right)^2=(2S+1)X\left[\frac{3X-1}{15}-\frac X9\right]=\frac{(2S+1)X(4X-3)}{45}. \tag{22}$$

Since $4X-3=(2S-1)(2S+3)$, division by $2/3$ gives

$${\rm Tr}(\mathbf S\cdot\bar D\cdot\mathbf S)^2=\frac{S(S+1)(2S+1)(2S-1)(2S+3)}{30}{\rm Tr}\,\bar D^2. \tag{23}$$

The right side is positive for $S\ge1$ and $\bar D\ne0$. The operator is traceless, so it must then have unequal eigenvalues. For $S=1/2$ the factor is zero, as Kramers degeneracy requires.

Cubic symmetry guarantees isotropy: twofold rotations remove the off-diagonal elements, and threefold rotations make the diagonal elements equal. Isotropy can also arise by accident, and then higher orders may split the levels. Consider $S=1$, one orbital ground state and three excited states at $\Delta_a$, with $|\langle0|L_a|a\rangle|^2=\Delta_a$ and no other orbital couplings. Eliminating these states from the eigenvalue equation, with $E$ measured from $E_0$, gives

$$E=-\lambda^2\sum_a\frac{\Delta_aS_a^2}{\Delta_a-E}
\simeq-2\lambda^2+2\lambda^4\sum_a\frac{S_a^2}{\Delta_a}, \tag{24}$$

where the second form holds through fourth order in $\lambda$. It expands the denominator and inserts $E\simeq-2\lambda^2$. The second order is isotropic, but unequal gaps split the levels in proportion to $\lambda^4$. For gaps 1, 1.5 and 2, numerical diagonalization at $\lambda=0.04$ and $0.02$ gives outer splittings in the ratio 15.9, close to $2^4$. If all three squared matrix elements are instead one, the response is anisotropic and the ratio is 3.98, close to $2^2$.

### A chromium-like defect

For an axis $\mathbf n$, the tensor has a parallel element $D_\parallel$ and two equal perpendicular elements $D_\perp$. Hence

$$H_{\rm eff}={\rm const}+D S_n^2,\qquad D=D_\parallel-D_\perp. \tag{25}$$

From here on the scalar $D$ denotes this difference. For $S=3/2$, the values $S_n^2=9/4$ and $1/4$ differ by 2, so the doublets are $2|D|$ apart.

Take three $d$ electrons with round parameters in the rough range of Cr$^{3+}$ in sapphire: cubic splitting $2.2$ eV between the $t_2$ and $e$ orbitals, Racah parameters $B=0.08$ eV and $C=0.40$ eV for the electron repulsion, and $\zeta=0.025$ eV. A trigonal field along $[111]$ is represented by

$$h_{\rm ax}=\delta[(\mathbf l\cdot\mathbf n)^2-2],\qquad \delta=0.03\ {\rm eV}. \tag{26}$$

Within $t_2$, its eigenvalues are $-2\delta,\delta,\delta$, a splitting of $0.09$ eV. It also mixes $t_2$ with $e$. The ten spin orbitals hold three electrons in 120 ways. Diagonalizing $H_0$ in all 120 determinants gives the states for the sums in (8). The lowest doublet lies 1.79 eV above the ground quartet, and the first excited quartet term spans 2.17 to 2.21 eV.

In the cubic limit, the equal-spin part can be found by hand. The operator $l_z$ connects $xy$ to $x^2-y^2$ with a matrix element of magnitude 2; its other action within the filled-spin $t_2$ set is blocked. The excitation energy is 2.2 eV, and $\lambda=\zeta/3=8.33$ meV, so

$$D^{(3/2)}_{zz}=-\frac{4(8.33\times10^{-3}\,{\rm eV})^2}{2.2\,{\rm eV}}
=-1.26\times10^{-4}\,{\rm eV}, \tag{27}$$

or $-30.5$ GHz after division by Planck's constant. The full cubic tensor has $+6.5$ GHz in each diagonal entry, so the doublets contribute about $+37.0$ GHz. None of this splits the quartet. For $S=3/2$ the statement extends beyond second order: spin operators have rank at most three, time reversal leaves ranks zero and two, and a cubic environment permits no rank-two invariant.

With the trigonal field, the tensor elements in GHz are:

| Excited spin | $D_\parallel$ | $D_\perp$ | $D$ |
|---|---:|---:|---:|
| $3/2$ | −31.64 | −29.97 | −1.67 |
| $1/2$ | 35.72 | 37.71 | −1.99 |
| Total | 4.09 | 7.75 | −3.66 |

The large isotropic parts of the two channels largely cancel, while their small anisotropies add. The result is $D=-3.66$ GHz, or $-15.1\ \mu$eV. The $S_n=\pm3/2$ doublet is lower, and the splitting is $2|D|=7.3$ GHz. Equation (20) alone would give 3.3 GHz.

The spread of the first excited quartet does not explain its whole channel. Keeping the cubic matrix elements and using the extreme energies 2.171 and 2.214 eV gives (27) magnitudes of 30.9 and 30.3 GHz, a difference of only 0.6 GHz. The parallel component has the lower energy, so this difference contributes $-0.6$ GHz to $D$. The remaining $-1.1$ GHz comes from changed matrix elements to the same excited quartet. Other quartets contribute only about $+0.04$ GHz.

At fixed cubic, repulsion and spin-orbit parameters, $D$ is nearly linear in the axial field:

| $\delta$ (eV) | −0.030 | −0.015 | 0.015 | 0.030 | 0.060 |
|---|---:|---:|---:|---:|---:|
| $D$ (GHz) | 3.66 | 1.83 | −1.83 | −3.66 | −7.30 |

Reversing the distortion reverses the order of the doublets. At $\delta=0$ the splitting vanishes by cubic symmetry.

### Accuracy and the real defect

Diagonalizing $H_0+H_{\rm SO}$ without perturbation theory gives $D=-3.73$ GHz. Higher orders thus change the second-order value by about 2%. If $\zeta$ is reduced by factors of 20 and 40, and $D$ is rescaled by the square of that factor, the deviations from second order are 0.09% and 0.045%, relative to the sum of the magnitudes of the two channel contributions. Their halving identifies the leading correction as third order in the energy.

The form of the axial field matters much more. Removing its $t_2$–$e$ mixing, while keeping its action within each set, changes $D$ from $-3.66$ to $-0.43$ GHz. The observed splitting of chromium in sapphire is roughly 11 GHz. The model gives the right order of magnitude, but (26) ties the mixing to the $t_2$ splitting, whereas the real site sets them separately. The tie also fixes relative signs. In the real crystal the $S_n=\pm3/2$ ground doublet is the lower one, and in the lowest excited doublet term, ${}^2E$, the pair that transforms like $\pm1/2$ under the threefold rotation lies about 29 cm$^{-1}$ below the pair that transforms like $\pm3/2$. In the model, $\delta=0.03$ eV gives the observed ground order but reverses the excited one, and $\delta=-0.03$ eV does the opposite, so neither of these two values reproduces both. Closeness to the observed value would therefore not establish the mechanism quantitatively.

Covalency can make the spin-orbit coupling itself anisotropic. If $h_n$ is 1% larger than in the model, $D_\parallel$ is multiplied by $1.01^2$, which changes $D$ by $0.0201\times4.09=0.08$ GHz.

Direct magnetic coupling between the electron spins is a separate source of splitting. With $g=2$, fine-structure constant $\alpha$ and interelectronic distance $r_{ij}$, define $F_{ab}=\langle\sum_{i<j}\partial_a\partial_b r_{ij}^{-1}\rangle$ in the fully aligned state. Its trace vanishes because antisymmetry prevents parallel spins from meeting. Apart from a contact term that vanishes for the same reason, the dipolar interaction is $-\alpha^2\sum_{i<j}\sum_{ab}s_a(i)s_b(j)\,\partial_a\partial_b r_{ij}^{-1}$. For alignment along a unit vector $\mathbf u$, each product $s_a(i)s_b(j)$ averages to $u_au_b/4$, so the dipolar energy is $-\alpha^2\mathbf u\cdot F\cdot\mathbf u/4$. A traceless tensor $D^{\rm ss}$ gives $S(2S-1)/2=3/2$ times $\mathbf u\cdot D^{\rm ss}\cdot\mathbf u$, so $D^{\rm ss}=-\alpha^2F/6$.

Evaluating $F$ for the model's ground state requires a radial orbital. A spherically averaged restricted Hartree-Fock calculation for free Cr$^{3+}$ in the def2-TZVP basis gives an axial contribution of $-1.2$ GHz, one third of the spin-orbit value. This orbital yields $B=0.13$ eV, not the 0.08 eV assumed in the solid. If uniform orbital expansion caused the whole reduction, $B$ would scale as inverse length and the dipolar coupling as its cube. The estimate would fall to $-1.2(0.08/0.13)^3\simeq-0.3$ GHz. Screening also reduces $B$, so these two values indicate a scale, not bounds. The orbital basis matters little here: in the larger def2-QZVP basis, the free-ion $B$ and the radial integrals that set the dipolar coupling change by less than 1%. The treatment of the open shell matters more. The spherical average with fractional occupation lets each $d$ electron partly repel itself. An average over the $d^3$ configuration removes this self-repulsion, contracts the orbital and gives $B=0.14$ eV and $-1.45$ GHz, about 20% larger in magnitude, or $-0.25$ GHz after the same rescaling.

At 300 K, the thermal energy divided by Planck's constant is 6250 GHz. The populations of the two ground doublets then differ by a fraction $\tanh(|D|/k_BT)=5.9\times10^{-4}$, with $D$ and $k_BT$ in the same unit. The splitting remains defined, but in thermal equilibrium the two doublets are almost equally populated. The Boltzmann factor of the lowest excited doublet is about $7\times10^{-31}$, so thermal occupation of excited terms is negligible. Vibrations, spin-orbit coupling on the ligands and charge-transfer states are outside this estimate. Each can alter the anisotropy of the response, and their effect has not been sized here.
